Dear Johanna,

A defect level calculated from an orbital energy and one calculated from a total-energy difference must agree if the energy is a straight line between integer electron numbers. One orbital is enough to show this in closed form. I first give the general argument, then the orbital, and then an approximate functional that breaks the rule.

THE GENERAL STATEMENT

Let E(M) be the ground-state energy of a finite system with M electrons, whose Hamiltonian conserves M. A fractional number N + f, with N an integer and 0 ≤ f ≤ 1, means an average over a mixture in which M electrons occur with probability w(M). Its zero-temperature energy is the smallest value of Σ w(M) E(M) under the conditions Σ w(M) = 1 and Σ w(M) M = N + f.

Assume that E is convex over the integers: the steps E(M+1) − E(M) do not decrease as M grows. Write Δ = E(N+1) − E(N) and draw the line

  L(M) = E(N) + (M − N) Δ.

Above N+1 each further electron costs at least Δ, and below N each removed electron gives back at most Δ. So E(M) ≥ L(M) for every integer M, with equality at N and N+1. Averaging gives Σ w(M) E(M) ≥ L(N+f), and a mixture of N and N+1 alone reaches this bound. Hence

  E(N+f) = (1 − f) E(N) + f E(N+1).

With I = E(N−1) − E(N) for removing an electron and A = E(N) − E(N+1) for the energy gained by adding one, the slope is −I just below N and −A just above it. It jumps upward by I − A.

In a theory whose orbital energies are the derivatives of the total energy with respect to the occupations (Janak's theorem, for self-consistent orbitals and a differentiable functional), the slope is the energy of the orbital being filled, the frontier orbital. For the straight-line energy, this gives the generalised Koopmans condition:

  e(frontier) = E(N+1) − E(N) for all 0 < f < 1.

At the integers themselves, e stands for the limit from inside the segment.

ONE ORBITAL IN A GATE OXIDE

Take a model point defect in a gate oxide, with one localised orbital, fixed atoms and no hybridisation with the bands. Energies are counted from the conduction band edge. The orbital lies an assumed 3.0 eV below that edge, so ε = −3.00 eV, and two electrons in it repel each other by an assumed U = 1.6 eV. With n↑ and n↓ the numbers of electrons of each spin,

  H = ε (n↑ + n↓) + U n↑ n↓.

There are four states: empty, two with a single electron, and one doubly occupied. Let the singly occupied defect be neutral. Then

  D⁺: E(0) = 0
  D⁰: E(1) = ε = −3.00 eV
  D⁻: E(2) = 2ε + U = −4.40 eV

The two steps are ε and ε + U, so the energy is convex when U ≥ 0, as it is here.

Now let the average number N run continuously from 0 to 2, and let p be the probability of double occupation. The two conditions on the mixture fix the other probabilities: N − 2p for one electron and 1 − N + p for none. The mean energy is εN + Up. Since no probability may be negative, p is at least 0 and at least N − 1. For U ≥ 0 the smallest allowed p gives the minimum:

  E(N) = εN + U max(0, N − 1).

These are two straight pieces. For f = 0.4, the first gives E(f) = −1.20 eV and the second gives E(1+f) = −3.56 eV, which are the weighted means of the integer energies required by the general statement.

At N = 1 we have I = −ε = 3.00 eV and A = −(ε + U) = 1.40 eV. The slope jumps by I − A = U = 1.60 eV.

These slopes are also the charge transition levels. At Fermi level μ the stable charge state minimises E(M) − μM. D⁺ and D⁰ tie at μ = ε, and D⁰ and D⁻ tie at μ = ε + U. The neutral state is therefore stable over a window of width U, the same quantity as the jump in slope.

Convexity matters. For U < 0 the minimum takes the largest allowed p, which is N/2, and E(N) = (ε + U/2) N runs straight from D⁺ to D⁻. The kink at N = 1 is gone, and interpolation between neighbouring integers no longer gives the minimum.

WHAT TEMPERATURE DOES

The same orbital in contact with an electron reservoir shows how the zero-temperature mixture arises. Put z = exp[(μ − ε)/kT] and u = exp(−U/kT). The statistical weights of zero, one and two electrons are 1, 2z and uz², where the 2 counts the spin. Setting the mean number equal to N gives

  (2 − N) u z² + 2(1 − N) z − N = 0,

whose positive root for 0 < N < 2 is

  z = {N − 1 + √[(N − 1)² + N(2 − N)u]} / [(2 − N)u].

For U > 0 and T → 0, u goes to zero. Then z → N/[2(1 − N)] on the first segment and uz → 2(N − 1)/(2 − N) on the second. Taking logarithms and multiplying by kT, we find that μ tends to ε on the first segment and to ε + U on the second. Since μ is the derivative of the free energy with respect to N at fixed T, the two constant slopes return.

At 300 K and N = 1 + f, with the f used above, μ lies 7.44 meV above ε + U. This offset comes from the entropy of the mixture and vanishes in the limit T → 0. At N = 1 the root is z = 1/√u, so p = √u/[2(1 + √u)]. The kink in the mean energy is raised by Up = 2.91 × 10⁻¹⁴ eV.

A FUNCTIONAL THAT BENDS THE LINE

Let the repulsion be treated by a mean field in which an electron partly repels itself. Take the model functional

  Eₐ = εN + (1 − a) U N²/2 + a U n↑ n↓, with N = n↑ + n↓ and 0 < a ≤ 1,

where n↑ and n↓ are now average occupations between 0 and 1. The number a is the fraction of the self-repulsion that has been removed. At fixed N the lowest energy has the smallest product n↑n↓. That product is at least 0, and because (1 − n↑)(1 − n↓) ≥ 0 it is also at least N − 1. Filling spin up first reaches both bounds, so

  Eₐ(N) = εN + (1 − a) U N²/2 + a U max(0, N − 1).

For a = 1 this is the straight-line energy found above. For a < 1 each segment is a parabola with curvature (1 − a)U, lying below its chord by

  (1 − a) U f(1 − f)/2.

For an assumed a = 0.25, the sag in the middle of a segment is 0.150 eV.

The orbital energies follow by differentiation:

  e↑ = ε + (1 − a) U N + a U n↓
  e↓ = ε + (1 − a) U N + a U n↑

In the neutral defect, with n↑ = 1 and n↓ = 0, the filled orbital is at e↑ = ε + (1 − a)U and the empty one at e↓ = ε + U. The total-energy differences of the same functional are

  Eₐ(1) − Eₐ(0) = ε + (1 − a)U/2
  Eₐ(2) − Eₐ(1) = ε + U + (1 − a)U/2

With the numbers of the model:

  (+/0) level: e↑ = −1.80 eV; total-energy difference −2.40 eV; straight-line value −3.00 eV
  (0/−) level: e↓ = −1.40 eV; total-energy difference −0.800 eV; straight-line value −1.40 eV

Three consequences can be read from these formulas.

First, the orbital gap is too small. It is e↓ − e↑ = aU = 0.400 eV, whereas the total energies give I − A = U = 1.60 eV for every a. Relative to the functional's own total-energy differences, the filled orbital is too high by (1 − a)U/2 and the empty one too low by the same amount.

Second, a correct spacing does not guarantee correct alignment. Both total-energy levels are displaced upward by (1 − a)U/2 = 0.600 eV relative to the conduction band edge, which is held fixed in this model. Their separation does not reveal the shift.

Third, one correct orbital energy does not prove that the condition holds. Here e↓ in the neutral defect equals the straight-line level ε + U for every a, yet for a < 1 it differs from the functional's own energy difference. The condition compares two quantities within one functional.

USING THE CONDITION AS A TEST

Within this family of functionals, a can be set without knowing the correct levels. Demand that the filled orbital of the neutral defect satisfy e↑ = Eₐ(1) − Eₐ(0). The mismatch is (1 − a)U/2, so for U > 0 it vanishes at a = 1. That choice straightens both segments, since they have the same curvature, and restores the correct levels.

The step from one endpoint to the whole segment uses the fact that the energy is a parabola. For another curve even both endpoints may mislead. Add λ f²(1 − f)² to a straight segment, with λ a nonzero energy. The endpoint energies are unchanged, and so are the endpoint slopes, because the derivative of the added term is 2λ f(1 − f)(1 − 2f). The orbital energy passes at both ends, yet the middle is displaced by λ/16. Without knowledge of the curve's form, the slope has to be checked throughout the segment.

For a parabola there is also a shortcut: its slope at f = 1/2 equals the slope of its chord. Half filling therefore gives the functional's total-energy difference for every a. It does not remove the displacement (1 − a)U/2, because that error sits in the integer energies themselves.

So there are two questions to put to a calculated defect level: does the frontier orbital energy stay constant while the orbital fills, and are the integer energies at the two ends correct? In the one-orbital model, a = 1 answers yes to both.

Yours,
Martin